# Paralinear growth of a volatile scale

**Statement.** A flat, dense scale of thickness $x$ thickens by diffusion at the rate $k_p/x$ and loses thickness by volatilisation at the constant rate $k_s$. With $x=0$ at $t=0$,

$$\frac{dx}{dt}=\frac{k_p}{x}-k_s,\qquad t=\frac{k_p}{k_s^2}\left[-s-\ln(1-s)\right],\qquad s=\frac{x}{x_L},\quad x_L=\frac{k_p}{k_s}.$$

The thickness tends to $x_L$, and the recession of the substrate becomes linear in time at a rate proportional to $k_s$. The net mass of the sample passes a maximum at $s=g$, where $g$ is the net mass gained per mass of oxide formed, provided $0<g<1$. For an elemental metal that takes up oxygen, $g$ is the oxygen mass fraction of the oxide. For a nitride that releases its nitrogen, $g$ is smaller.

**Conventions.** Here $k_p$ is defined by the growth rate $k_p/x$, so growth without volatilisation obeys $x^2=2k_pt$. The time scale is $\tau=k_p/k_s^2$, and $\theta=t/\tau$. The recession $y$ is the thickness of substrate consumed. The mass change $w$ is that of the solid sample, scale included, per unit area. Both rate constants are constant in time, and the area is fixed.

## Problem 1. The two rate constants

An oxidant dissolves at the outer surface of the scale with number density $c_0$, diffuses inward with diffusivity $D$, and is consumed at the inner interface, where its density is zero. Forming one formula unit of oxide takes $n$ oxidant molecules. At the outer surface the oxide forms a vapour of partial pressure $p_v$, one oxide unit per vapour molecule. The vapour is carried into a vapour-free gas stream with mass-transfer coefficient $\beta$. Find $k_p$, $k_s$ and the limiting thickness.

### Solution

**Answer.** With $v=m_{ox}/\rho$ the volume per formula unit of an oxide of density $\rho$,

$$k_p=\frac{Dc_0v}{n},\qquad k_s=\frac{\beta p_v v}{k_BT},\qquad x_L=\frac{k_p}{k_s}.$$

**Proof.** Take the diffusion as quasi-steady, with storage of dissolved oxidant left out. The density profile is then linear, and the inward flux is $Dc_0/x$. Each oxidant molecule yields the oxide volume $v/n$, so the scale thickens at the rate $Dc_0v/(nx)$. This has the form $k_p/x$.

For an ideal vapour the number density at the surface is $p_v/(k_BT)$, and the outward flux is $\beta p_v/(k_BT)$. Each vapour molecule removes the oxide volume $v$, which gives $k_s$.

The difference of the two rates is the growth law. It vanishes at $x=k_p/k_s$. Below this thickness the scale grows; above it the scale thins. The limiting thickness is therefore approached from either side.

## Problem 2. Thickness against time

Integrate the growth law from a bare surface, invert the result, and find its early and late forms.

### Solution

**Answer.**

$$\theta=-s-\ln(1-s),\qquad s=1+W_0\!\left(-e^{-1-\theta}\right),$$

where $W_0$ is the principal branch of the Lambert function, defined by $W e^{W}=z$. At early times $x^2\to 2k_pt$; at late times $1-s\to e^{-1-\theta}$.

**Proof.** Substituting $x=sx_L$ and $t=\theta\tau$ gives

$$\frac{ds}{d\theta}=\frac{1-s}{s},\qquad \theta=\int_0^s\frac{u\,du}{1-u}=\int_0^s\left(\frac{1}{1-u}-1\right)du=-\ln(1-s)-s.$$

Exponentiation gives $(1-s)e^{s}=e^{-\theta}$, or

$$(s-1)e^{s-1}=-e^{-1-\theta}.$$

Since $0\le s<1$, the quantity $s-1$ lies between $-1$ and $0$. This selects the principal branch.

For small $s$ the logarithm expands to

$$\theta=\frac{s^2}{2}+\frac{s^3}{3}+\dots$$

The first term is the parabolic law $x^2=2k_pt$. All further terms are positive, so a given thickness is reached later than without volatilisation. For $s\to1$, the relation $(1-s)e^s=e^{-\theta}$ becomes $1-s\to e^{-1-\theta}$.

## Problem 3. Recession of the substrate

Let the volume $\Omega$ of substrate be consumed per volume of oxide formed. Find the recession and its late form.

### Solution

**Answer.**

$$y=\Omega\,(x+k_st),\qquad \frac{dy}{dt}=\frac{\Omega k_s}{s},\qquad y\to\Omega\,(x_L+k_st).$$

**Proof.** The oxide thickness formed up to time $t$, including the part since lost, is the integral of $k_p/x$. By the growth law,

$$\int_0^t\frac{k_p}{x}\,dt'=\int_0^t\left(\frac{dx}{dt'}+k_s\right)dt'=x+k_st.$$

Multiplication by $\Omega$ gives $y$. Its rate is $\Omega k_p/x=\Omega k_s/s$, because $x=sk_p/k_s$. As $s$ rises towards 1, this rate falls towards $\Omega k_s$. The late line has the intercept $\Omega x_L$ at $t=0$, which is the substrate converted into the scale that remains.

A steady thickness thus does not mean that attack has stopped: the scale is renewed at its inner side as fast as it is lost at its outer side.

## Problem 4. The maximum of the net mass

Forming unit mass of oxide raises the mass of the solid by $g$, with $0<g<1$. Find the net mass change, its maximum, and the point where the sample is back at its initial mass.

### Solution

**Answer.**

$$w=\rho x_L\left[s+(1-g)\ln(1-s)\right].$$

The maximum lies at $s=g$ and has the value

$$w_{max}=\rho x_L\left[g+(1-g)\ln(1-g)\right].$$

The initial mass is regained at

$$s_0=1+(1-g)\,W_0\!\left(-\frac{e^{-1/(1-g)}}{1-g}\right).$$

**Proof.** Oxide formation adds mass at the rate $g\rho k_p/x$. Volatilisation removes oxide mass at the rate $\rho k_s$. Hence

$$\frac{dw}{dt}=\rho\left(\frac{gk_p}{x}-k_s\right)=\rho k_s\left(\frac{g}{s}-1\right).$$

The rate is positive for $s<g$ and negative for $s>g$. Since $s$ increases with time, $s=g$ is the maximum.

Integration with the result of Problem 3 gives

$$w=\rho\left[g(x+k_st)-k_st\right]=\rho\left[gx-(1-g)k_st\right].$$

Inserting $k_st=x_L\theta$ and $\theta=-s-\ln(1-s)$ yields the stated form.

For the return to the initial mass, set $q=1-s$. The condition $1-q+(1-g)\ln q=0$ becomes

$$-\frac{q}{1-g}\,\exp\!\left(-\frac{q}{1-g}\right)=-\frac{e^{-1/(1-g)}}{1-g}.$$

The start, $q=1$, belongs to the value $-1/(1-g)<-1$ of the Lambert function and hence to its lower branch. The later root has $s>g$, so $q/(1-g)<1$, and it belongs to the principal branch.

When an elemental metal takes up oxygen, the mass gained on forming oxide is the mass of that oxygen. Then $g$ equals the oxygen mass fraction. Further oxygen or hydrogen that the vapour molecule takes from the gas does not enter, because it was never part of the solid.

## Problem 5. Stoichiometry of silicon nitride

Silicon nitride oxidises in water vapour by the model reaction

$$\mathrm{Si_3N_4+6\,H_2O\to3\,SiO_2+2\,N_2+6\,H_2},$$

and all gaseous products leave. Find $g$ and $\Omega$, and compare $g$ with the oxygen mass fraction of the oxide.

### Solution

**Answer.**

$$g=1-\frac{m_{\mathrm{Si_3N_4}}}{3m_{\mathrm{SiO_2}}},\qquad \Omega=(1-g)\frac{\rho}{\rho_n},$$

where $\rho_n$ is the density of the nitride. The value of $g$ is 0.222, while the oxygen mass fraction of $\mathrm{SiO_2}$ is 0.533. With assumed densities of 2.2 g/cm³ for the oxide and 3.2 g/cm³ for the nitride, $\Omega$ is 0.535.

**Proof.** Three formula units of oxide replace one of nitride. The mass of nitride consumed per mass of oxide formed is therefore $m_{\mathrm{Si_3N_4}}/(3m_{\mathrm{SiO_2}})=1-g$. Dividing each mass by its density gives $\Omega$.

Counting atoms gives the same $g$: the solid gains six oxygen atoms and loses four nitrogen atoms, so

$$g=\frac{6m_{\mathrm O}-4m_{\mathrm N}}{3m_{\mathrm{SiO_2}}}.$$

The atomic masses used are 28.086 amu for Si, 14.007 amu for N and 15.999 amu for O.

The nitrogen loss moves the mass maximum to a thinner scale. Where $s$ equals the oxygen mass fraction, the bracket $s+(1-g)\ln(1-s)$ is −0.0593. It is negative, so the nitride sample is by then lighter than at the start.

## Problem 6. Silicon nitride in water vapour at 1500 K

Apply the chain to a flat nitride surface at 1500 K. The oxide is removed by the model reaction

$$\mathrm{SiO_2+2\,H_2O\to Si(OH)_4}.$$

The assumed parameters are $k_p$ = 50 nm²/s, $\beta$ = 1 cm/s and a hydroxide pressure $p_v$ = 1 Pa at the oxide surface. The densities are those of Problem 5.

1. Find $k_s$, $x_L$ and $\tau$.
2. Find the state at the mass maximum, at the return to the initial mass, and at $s$ = 0.9.
3. Find the recession and mass change after 500 h.
4. Find the effect of doubling the water pressure $p_w$ at fixed temperature, $D$ and $\beta$.

### Solution

**Answer to 1.** Problem 1 gives $k_s$ = 0.0788 µm/h. The limiting thickness is 2.28 µm, and the time scale $\tau$ is 29.0 h.

**Answer to 2.** Problems 2 to 4 give the following states of the model.

| State | $s$ | $t$ (h) | $x$ (µm) | $y$ (µm) | $w$ (mg/cm²) |
|---|---|---|---|---|---|
| Mass maximum | 0.222 | 0.838 | 0.506 | 0.306 | 0.0134 |
| Initial mass regained | 0.408 | 3.37 | 0.932 | 0.640 | 0 |
| Near the limit | 0.9 | 40.6 | 2.05 | 2.81 | −0.448 |

In the second row the sample has its initial mass although nitride has been consumed: the mass of the scale present equals the mass of the nitride lost. In the last row the recession rate $\Omega k_s/s$ exceeds its limit by 11.1 percent.

**Answer to 3.** After 500 h the recession is 22.3 µm, and the mass change is −6.64 mg/cm². The late recession rate $\Omega k_s$ is 0.0422 µm/h.

**Proof.** The scaled time is 17.3. The inverse law of Problem 2 gives $s$, from which $x=sx_L$ follows. Then $y=\Omega(x+k_st)$ and $w=\rho[gx-(1-g)k_st]$. The second expression equals $\rho x-\rho_ny$, the mass of the scale present minus the mass of nitride consumed.

**Answer to 4.** Doubling $p_w$ halves the limiting thickness and the maximum mass gain, multiplies the late recession rate by four, and divides the time of the mass maximum by eight.

**Proof.** Let the water dissolve in the oxide as molecules obeying Henry's law. Then $c_0\propto p_w$, and by Problem 1 $k_p\propto p_w$. Let the hydroxide be in equilibrium with pure $\mathrm{SiO_2}$ and ideal water vapour at the surface. The law of mass action gives $p_v\propto p_w^2$, and hence $k_s\propto p_w^2$. It follows that

$$x_L=\frac{k_p}{k_s}\propto p_w^{-1},\qquad \Omega k_s\propto p_w^{2},\qquad \tau=\frac{k_p}{k_s^2}\propto p_w^{-3}.$$

The maximum mass gain is proportional to $x_L$ and its time to $\tau$, while $g$ is fixed by stoichiometry. A higher water pressure therefore gives a thinner limiting scale and a faster late recession. Under these premises, a thin steady scale is no sign of slow attack.